# Finite-Temperature Fowler-Nordheim Current: The Factor x/sin x and Its Breakdown

## The situation

A metal gate on silicon dioxide is held negative, with 40 V across the 50 nm oxide, as in a stress test of the gate stack of a normally-off silicon carbide transistor. The field, 8 MV/cm, thins the barrier enough for electrons to tunnel from the gate into the oxide conduction band. The Fowler-Nordheim formula gives this current at zero temperature, but the device runs hot. Heating moves some electrons above the Fermi energy, where the barrier is thinner. How much does the current grow, and when does the usual correction factor stop being usable?

The answer derived here is

$$\frac{J(T)}{J(0)}=\frac{x}{\sin x},\qquad x=\frac{\pi k_BT}{d},\qquad d=\frac{\hbar eF}{2\sqrt{2m\phi}},\qquad 0<x<\pi .$$

Here $\phi$ is the barrier height above the Fermi energy, $F>0$ the oxide field, $m$ the tunnelling mass in the oxide and $e>0$ the elementary charge. $J$ is the magnitude of the electron current density. Energies are measured from the Fermi energy.

The model is a free-electron metal facing a triangular barrier. Momentum parallel to the interface is conserved, there is no image force, and $F$ and $\phi$ do not depend on temperature. The transmission is the WKB exponential with prefactor 1.

## From metal states to a single integral

Let $\mathbf q$ be the electron wave vector in the metal and $x_\perp$ the distance into the oxide. With two spin states, the current is

$$J=\frac{2e}{(2\pi)^3}\int d^2q_\parallel\int_{q_\perp>0} dq_\perp\,v_\perp f(E)\,D,\qquad f(E)=\frac{1}{1+e^{E/k_BT}} .$$

At fixed $\mathbf q_\parallel$, $v_\perp\,dq_\perp=dE/\hbar$, so the metal mass cancels. In the oxide, parallel motion takes up the energy $E_t=\hbar^2q_\parallel^2/2m$. The transmission therefore depends on the normal energy $\varepsilon=E-E_t$. Since $d^2q_\parallel=2\pi q_\parallel dq_\parallel=(2\pi m/\hbar^2)\,dE_t$,

$$J=\frac{em}{2\pi^2\hbar^3}\int dE\,f(E)\int_0^\infty dE_t\,D(E-E_t).$$

For a given $\varepsilon$, every total energy $E\ge\varepsilon$ contributes. Exchanging the order of integration gives

$$J=\frac{em}{2\pi^2\hbar^3}\int_{-\infty}^{\infty}d\varepsilon\,D(\varepsilon)L(\varepsilon),\qquad L(\varepsilon)=\int_\varepsilon^\infty f\,dE=k_BT\ln\!\left(1+e^{-\varepsilon/k_BT}\right).$$

The infinite limits require a metal band much deeper than $d$. In the example below the depth is 11.7 eV and $d$ is 0.067 eV. A shallow semiconductor band would not meet this condition.

## Linearizing the exponent

The WKB exponent in $D=e^{-G}$ is twice the integral of the decay constant up to the classical turning point. With $s=\phi-\varepsilon-eFx_\perp$ and $dx_\perp=-ds/(eF)$,

$$G(\varepsilon)=\frac{2\sqrt{2m}}{\hbar eF}\int_0^{\phi-\varepsilon}\sqrt{s}\,ds=\frac{4\sqrt{2m}}{3\hbar eF}(\phi-\varepsilon)^{3/2}.$$

Its slope at the Fermi energy is

$$\left.\frac{dG}{d\varepsilon}\right|_0=-\frac{2\sqrt{2m\phi}}{\hbar eF}=-\frac1d .$$

So $d$ is the energy over which the transmission grows by a factor $e^1$. In terms of $d$, $G(0)=2\phi/(3d)$ and $G(\varepsilon)=(2\phi/3d)(1-\varepsilon/\phi)^{3/2}$. Using $(1-u)^{3/2}=1-\tfrac32u+\tfrac38u^2+\tfrac1{16}u^3+\dots$,

$$\ln D=-G(0)+\frac{\varepsilon}{d}-\frac{\varepsilon^2}{4d\phi}-\frac{\varepsilon^3}{24d\phi^2}-\dots$$

The approximation keeps the first two terms. The neglected quadratic term is negative on both sides of the Fermi energy: the tangent lies above the true curve.

## Zero temperature

At $T=0$, $L=-\varepsilon$ for $\varepsilon<0$ and zero otherwise. Setting $\varepsilon=-dt$,

$$\int_{-\infty}^0e^{\varepsilon/d}(-\varepsilon)\,d\varepsilon=d^2\int_0^\infty te^{-t}dt=d^2 .$$

With $d^2=\hbar^2e^2F^2/(8m\phi)$ the mass cancels from the prefactor:

$$J(0)=\frac{em}{2\pi^2\hbar^3}\,\frac{\hbar^2e^2F^2}{8m\phi}\,e^{-G(0)}=\frac{e^3F^2}{8\pi h\phi}\,e^{-G(0)},$$

because $16\pi^2\hbar=8\pi h$.

## Finite temperature

The integral is now $I=\int e^{\varepsilon/d}L\,d\varepsilon$. Since $L'=-f$, integration by parts gives

$$I=\Big[d\,e^{\varepsilon/d}L\Big]_{-\infty}^{\infty}+d\int_{-\infty}^\infty e^{\varepsilon/d}f\,d\varepsilon .$$

At the lower limit $L\approx-\varepsilon$, and the exponential removes the boundary term. At the upper limit $L\approx k_BTe^{-\varepsilon/k_BT}$, so the term vanishes if $1/d<1/k_BT$. Define $p=k_BT/d=x/\pi$; the condition is $p<1$. With $u=\varepsilon/k_BT$,

$$I=d\,k_BT\,K,\qquad K=\int_{-\infty}^\infty\frac{e^{pu}}{1+e^u}\,du .$$

To find $K$, integrate counterclockwise around the rectangle with corners $\pm R$ and $\pm R+2\pi i$. The vertical sides vanish as $e^{-(1-p)R}$ and $e^{-pR}$. On the upper side the integrand is multiplied by $e^{2\pi ip}$ and the direction is reversed. The enclosed pole at $u=i\pi$ has residue $e^{i\pi p}/e^{i\pi}=-e^{i\pi p}$. Hence

$$K\left(1-e^{2\pi ip}\right)=-2\pi i\,e^{i\pi p}.$$

Dividing by $e^{i\pi p}$ gives $-2iK\sin\pi p=-2\pi i$, so $K=\pi/\sin\pi p$. Therefore

$$I=d\,k_BT\,\frac{\pi}{\sin\pi p}=d^2\,\frac{x}{\sin x},$$

and division by the zero-temperature value $d^2$ gives the stated ratio. For small $x$ it becomes $1+x^2/6$: the first thermal correction is quadratic in temperature.

## Which energies carry the current

Replace $1/d$ by a variable $a$. The result above reads

$$I(a)=\int e^{a\varepsilon}L\,d\varepsilon=\frac{\pi k_BT}{a\sin(\pi ak_BT)} .$$

Each derivative with respect to $a$ brings down a factor $\varepsilon$. Averages over the linearized integrand follow at $a=1/d$:

$$\langle\varepsilon\rangle=\frac{d\ln I}{da}=-d\,(1+x\cot x),$$

$$\langle\varepsilon^2\rangle=\langle\varepsilon\rangle^2+\frac{d^2\ln I}{da^2}=d^2\left[(1+x\cot x)^2+1+\frac{x^2}{\sin^2x}\right].$$

At $x\to0$ these are $-2d$ and $6d^2$. To first order, the quadratic term in $\ln D$ multiplies each integral by $1-\langle\varepsilon^2\rangle/(4d\phi)$. Dividing the hot integral by the cold one gives

$$\frac{J(T)}{J(0)}\approx\frac{x}{\sin x}\left[1-\frac{d}{4\phi}\,C(x)\right],\qquad C(x)=(1+x\cot x)^2+\frac{x^2}{\sin^2x}-5 .$$

## Why the result fails as x approaches π

High above the Fermi energy, the linearized integrand is $k_BT\exp[-\varepsilon(1/k_BT-1/d)]$. The thermal population falls as $e^{-\varepsilon/k_BT}$ while the assumed transmission rises as $e^{\varepsilon/d}$. As $p\to1$ the two cancel, the tail becomes flat and the integral diverges. Near this point

$$\frac{x}{\sin x}\to\frac1{1-p},\qquad \langle\varepsilon\rangle\to\frac{d}{1-p},\qquad\langle\varepsilon^2\rangle\to\frac{2d^2}{(1-p)^2}.$$

The current has moved to energies far above the point at which the tangent was drawn. Requiring $\langle\varepsilon^2\rangle/(4d\phi)\ll1$ and putting $d\approx k_BT$ gives the condition for accuracy near $x=\pi$:

$$1-\frac{x}{\pi}\gg\sqrt{\frac{k_BT}{2\phi}} .$$

The divergence belongs to the approximation. The true $\ln D$ bends below its tangent, the transmission cannot exceed 1, and the thermal tail keeps the current finite. For $x>\pi$ the linearized integral does not exist. The expression $x/\sin x$ can still be evaluated, but it no longer represents that integral and is negative for $\pi<x<2\pi$.

**At $x=\pi$.** The finite value can be estimated when $\lambda=d/\phi$ is small. With $u=\varepsilon/d$ and $d=k_BT$, the integral divided by $d^2$ is

$$\int h(u)\,e^{-\lambda u^2/4-\lambda^2u^3/24-\dots}\,du,\qquad h(u)=e^u\ln(1+e^{-u}).$$

The function $h$ tends to 1 for large positive $u$ and to 0 for large negative $u$. Split it into a unit step and a localized remainder. The step contributes

$$\int_0^\infty e^{-\lambda u^2/4}\left(1-\frac{\lambda^2u^3}{24}\right)du=\sqrt{\frac{\pi}{\lambda}}-\frac{\lambda^2}{24}\,\frac{8}{\lambda^2}=\sqrt{\frac{\pi}{\lambda}}-\frac13 .$$

For $p<1$ and $u=\varepsilon/k_BT$, the linearized integral divided by $(k_BT)^2$ is $\pi/(p\sin\pi p)$. The step's share of it is $\int_0^\infty e^{-(1-p)u}du=1/(1-p)$. The area of the remainder is the limit of the difference:

$$\lim_{p\to1}\left[\frac{\pi}{p\sin\pi p}-\frac1{1-p}\right]=\lim_{p\to1}\left[\frac{1}{p(1-p)}-\frac{1}{1-p}\right]=1 .$$

Curvature in $J(0)$ changes the ratio at order $\sqrt\lambda$, as do the next terms of the exponent. Thus

$$\left.\frac{J(T)}{J(0)}\right|_{x=\pi}=\sqrt{\frac{\pi\phi}{d}}+\frac23+O\!\left(\sqrt{d/\phi}\right).$$

**Beyond $x=\pi$.** Once the peak of the integrand lies many $k_BT$ above the Fermi energy, it is close to the maximum of $-G(\varepsilon)-\varepsilon/k_BT$. Setting the derivative to zero gives $\sqrt{1-\varepsilon/\phi}/d=1/k_BT$, or

$$\varepsilon_{\rm peak}\approx\phi\left(1-\frac1{p^2}\right).$$

This is thermally assisted tunnelling: electrons are first excited, then tunnel below the barrier top. For large $p$ the peak approaches the top, where the neglected image force matters most. For the barrier of the example below at 1 MV/cm and 450 K, it sends about a third of the current over the lowered top and raises the current about 90-fold.

## Worked example: gate emission into silicon dioxide

Take rough values for aluminium on SiO$_2$: $\phi=3.2$ eV and $m=0.42$ electron masses. At 8 MV/cm, $d=67.35$ meV and the tunnelling length is $\phi/(eF)=3.2/0.8=4.0$ nm. The exponent is $G(0)=2(3.2)/(3\times0.06735)=31.7$, and $J(0)=5.4\times10^{-7}$ A/cm².

At 450 K, $k_BT=38.78$ meV, so

$$p=\frac{38.78}{67.35}=0.576,\qquad x=1.809,\qquad \frac{x}{\sin x}=1.86 .$$

The predicted current is $1.00\times10^{-6}$ A/cm². Integrating the full WKB exponent gives a ratio of 1.87 and a current of $0.98\times10^{-6}$ A/cm². The ratio is better than the absolute current because curvature also lowers the zero-temperature integral, by about $6d^2/(4d\phi)=3d/(2\phi)=3.2\,\%$, to first order (3.0 % in the full integral), and this largely cancels in the ratio. The quadratic formula gives $1+x^2/6=1.55$, which is 17 % below $x/\sin x$. At 300 K, $x/\sin x$ is 1.29 and the full ratio is 1.30.

Since $x\propto T\sqrt{m\phi}/F$, lowering the field also drives $x$ toward $\pi$. With the temperature held at 450 K:

| $F$ (MV/cm) | $x$ | $x/\sin x$ | full ratio |
|---:|---:|---:|---:|
| 7.0 | 2.07 | 2.35 | 2.35 |
| 6.0 | 2.41 | 3.62 | 3.49 |
| 5.0 | 2.89 | 11.8 | 8.37 |
| 4.7 | 3.08 | 49.2 | 13.9 |
| 4.0 | 3.62 | −7.89 | 175 |

The factor is 10 % too high, relative to the full ratio, at 5.5 MV/cm. There $1-p=0.163$, about twice $\sqrt{k_BT/2\phi}=0.078$. At 4.61 MV/cm, $x=\pi$: the factor diverges, the full ratio is 17.0, and the estimate $\sqrt{\pi\phi/d}+2/3$ gives 16.8. At 4.0 MV/cm the peak lies at 0.79 eV, well below the 3.2 eV barrier top. The large ratio there does not mean a large current: the full integral gives $4\times10^{-19}$ A/cm². Any defect leakage above that level would hide it.

## Use for a real gate stack

The aluminium gate of this example describes a test capacitor; a polysilicon gate would need its own barrier height and band depth. A 50 nm oxide is a reasonable thickness, but 40 V across it is a stress condition, far beyond the few volts of negative bias used in normal operation. The gate bias differs from the oxide voltage by the flat-band voltage, roughly $-2.7$ V for aluminium on p-type SiC without oxide charge. A gate bias of $-40$ V would then give only about 7.5 MV/cm and roughly a tenth of the $J(0)$ quoted here. A field of 8 MV/cm is close to the rough breakdown field of 10 MV/cm. At the much lower operating fields and 450 K, $x$ exceeds $\pi$ and the factor does not apply. If the oxide voltage is below $\phi/e=3.2$ V, the barrier at the Fermi energy is trapezoidal, so the triangular exponent used for $J(0)$ and for the full ratio does not apply either.

The assumptions affect the absolute current and the thermal ratio differently. The following estimates are for 8 MV/cm and 450 K, changing one assumption at a time:

- **Image force.** With an optical permittivity of 2.1, $J(0)$ rises 13-fold, while $x/\sin x$ changes from 1.86 to 1.90.
- **Nonparabolic oxide band.** A two-band decay law with a 9 eV gap, adjusted to the same $G(0)$, lowers the factor to 1.64, or by 12 %.
- **WKB prefactor.** Exact transmission through the triangular barrier, evaluated with the metal wave vector at normal incidence, gives 1.9 times the $J(0)$ of the formula (1.96 times the full WKB integral) and a thermal ratio of 1.87.
- **Barrier drift.** From 300 to 450 K, $x/\sin x$ is multiplied by 1.44. A barrier falling by 0.16 meV/K would produce the same rise by itself; an assumed 0.1 meV/K multiplies the current at 450 K by 1.25.
- **Trapped electrons.** A sheet of $10^{12}$ cm⁻² lowers the emitting field by at most 0.46 MV/cm. That full reduction would cut $J(0)$ to 0.13 of its value, but it is a bound that is not reached. A sheet at the gate interface hardly changes the field across the barrier, and the most effective position, about 4.4 nm from the gate, gives 0.15.
- **Hole injection.** For a p-type SiC substrate, a rough 3.0 eV barrier and mass of 0.6 electron masses give a hole current 7 % of the electron $J(0)$, treating the valence band as a metallic emitter.

A measured temperature dependence therefore cannot be assigned to $x/\sin x$ unless barrier drift and trapping are controlled.

## Implementation

Compute $p=k_BT/d$ first. If $p\ge1$, do not evaluate $x/\sin x$. If $p<1$, compare $1-p$ with $\sqrt{k_BT/2\phi}$; for the barrier and temperature of the example, a margin of about two corresponds to a 10 % error. When the margin is too small, evaluate

$$\frac{J(T)}{J(0)}=\frac{\int e^{G(0)-G(\varepsilon)}L(\varepsilon,T)\,d\varepsilon}{\int e^{G(0)-G(\varepsilon)}L(\varepsilon,0)\,d\varepsilon},$$

with $G=0$ for $\varepsilon\ge\phi$. Add the logarithms of the two factors in each integrand before exponentiating, to avoid overflow. This removes the linearization error; the other assumptions of the barrier model remain, and they weigh more at low field than at 8 MV/cm. At 450 K and 5.0, 4.61 and 4.0 MV/cm the full ratios 8.37, 17.0 and 175 become 5.1, 8.5 and 48 with the two-band decay law, and 9.0, 19 and 228 with the image force. The low-field entries of the table describe the parabolic triangular model, not a real oxide to the digits shown. The numerical output lists the remaining values.

## Numbers as computed

```
barrier height: 3.2 eV; oxide mass: 0.42 m_e
metal Fermi energy above band bottom: 11.7 eV
oxide thickness: 50 nm; field: 8.0 MV/cm
oxide voltage: 40 V; tunnel length: 4.00 nm
WKB exponent G at Fermi energy: 31.68
energy width d: 67.35 meV
J at 0 K, formula: 5.396e-07 A/cm2
T = 300 K: kT = 25.85 meV, p = 0.3839, x = 1.2059
  x/sin x = 1.2909, 1+x^2/6 = 1.2424, full ratio = 1.2987
T = 450 K: kT = 38.78 meV, p = 0.5758, x = 1.8089
  x/sin x = 1.8614, 1+x^2/6 = 1.5454, full ratio = 1.8727
J at 450 K, 0 K formula times x/sin x: 1.004e-06 A/cm2
J at 450 K, full integral: 9.804e-07 A/cm2
J at 450 K, momentum-space sum: 9.804e-07 A/cm2
Field scan at 450 K (mean = mean normal energy, full)
F MV/cm |  x    | x/sin x | full ratio | mean eV | J full A/cm2
   8.0  | 1.809 |   1.861 |     1.873  |  -0.037 | 9.80e-07
   7.0  | 2.067 |   2.351 |     2.346  |   0.004 | 1.02e-08
   6.0  | 2.412 |   3.618 |     3.493  |   0.069 | 2.69e-11
   5.5  | 2.631 |   5.385 |     4.891  |   0.123 | 6.82e-13
   5.0  | 2.894 |  11.821 |     8.368  |   0.218 | 9.64e-15
   4.7  | 3.079 |  49.200 |    13.885  |   0.316 | 5.57e-16
   4.0  | 3.618 |  -7.892 |   175.069  |   0.803 | 4.07e-19
field where x = pi at 450 K: 4.606 MV/cm
  full ratio there: 17.03
  sqrt(pi phi/d)+2/3 there: 16.77
temperature where x = pi at 8.0 MV/cm: 782 K
law 10 % too high at: 5.50 MV/cm, x = 2.629, 1-p = 0.163
sqrt(kT/(2 phi)) at 450 K: 0.0778
current peak at 4.0 MV/cm: grid 0.787 eV, formula 0.787 eV
Neglected effects at 8.0 MV/cm and 450 K
image force (optical permittivity 2.1): J(0) times 13.19
  x = 1.8342, x/sin x = 1.8997
two-band oxide (gap 9.0 eV, same G): x = 1.6401, x/sin x = 1.6440
exact Airy transmission: J(0) times 1.906, thermal ratio 1.8651
law's rise from 300 to 450 K: 1.4419
  barrier drift giving the same rise: 0.164 meV/K
  assumed drift 0.1 meV/K: J times 1.255
trapped electrons 1e+12 per cm2: field down by at most 0.464 MV/cm, J times 0.126
holes from SiC (3.0 eV, 0.6 m_e, rough): 0.07 of electron J(0)
```
